# Surface cooling after an instantaneous, exponentially absorbed heat pulse: verification in Python

```python
"""Surface cooling after an instantaneous exponential heat deposit.

Result under test, for an insulated half-space z >= 0:
    rise(0,t) = (Q alpha / (rho c)) exp(alpha^2 D t) erfc(alpha sqrt(D t))
Q: absorbed energy per area; alpha: inverse absorption depth;
rho c: heat capacity per volume; D: thermal diffusivity; t: time.
Scaled variables: x = alpha z, tau = alpha^2 D t.
Lengths are in nm, times in ns and temperatures in K inside the solver.
Material parameters are round model values, not measured data.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx


def surface_factor(tau):
    """exp(tau) erfc(sqrt(tau)), evaluated without overflow."""
    return erfcx(np.sqrt(tau))


def profile_factor(x, tau):
    """Closed-form rise at scaled depth x, divided by the initial surface rise."""
    u = np.sqrt(tau)
    s = x / (2 * u)
    return 0.5 * np.exp(-s * s) * (erfcx(u - s) + erfcx(u + s))


def kernel_quadrature(x, tau):
    """Rise from the heat kernel and its mirror image, by direct integration."""
    def integrand(y):
        direct = np.exp(-(x - y)**2 / (4 * tau))
        mirror = np.exp(-(x + y)**2 / (4 * tau))
        return (direct + mirror) * np.exp(-y) / np.sqrt(4 * np.pi * tau)
    top = x + 15 * np.sqrt(tau)
    pieces = [0.0, x, top] if x > 0 else [0.0, top]
    return sum(quad(integrand, a, b, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
               for a, b in zip(pieces[:-1], pieces[1:]))


# Closed forms against direct integration
for tau in (0.01, 0.3, 1.0, 10.0):
    assert abs(kernel_quadrature(0.0, tau) - surface_factor(tau)) < 1e-8
    for x in (0.5, 2.0):
        assert abs(kernel_quadrature(x, tau) - profile_factor(x, tau)) < 1e-8
    energy = quad(lambda x: profile_factor(x, tau), 0,
                  20 + 10 * np.sqrt(tau) if tau > 0.2 else 3.5, limit=200)[0]
    if tau <= 0.2:
        # beyond x = 3.5 the early profile is exp(tau - x) to high accuracy
        energy += np.exp(tau - 3.5)
    assert abs(energy - 1) < 1e-7

# Heat equation, zero surface flux and initial state, at high precision
mp.mp.dps = 40
xs, ts = sp.symbols("x tau", positive=True)
root = sp.sqrt(ts)
field = sp.exp(ts) / 2 * (sp.exp(-xs) * sp.erfc(root - xs / (2 * root))
                          + sp.exp(xs) * sp.erfc(root + xs / (2 * root)))
residual = sp.lambdify((xs, ts), sp.diff(field, ts) - sp.diff(field, xs, 2),
                       "mpmath")
slope = sp.lambdify((xs, ts), sp.diff(field, xs), "mpmath")
field_mp = sp.lambdify((xs, ts), field, "mpmath")
for tau in (mp.mpf("0.2"), mp.mpf("1.7")):
    assert abs(slope(mp.mpf(0), tau)) < mp.mpf("1e-30")
    for x in (mp.mpf("0.3"), mp.mpf("1.9")):
        assert abs(residual(x, tau)) < mp.mpf("1e-30")
assert abs(field_mp(mp.mpf("0.7"), mp.mpf("1e-8")) - mp.exp(-0.7)) < 1e-7

# Early and late expansions, including the first correction of each
tau = 1e-6
early_term = (surface_factor(tau) - 1 + 2 * np.sqrt(tau / np.pi)) / tau
assert abs(early_term - 1) < 2e-3
tau = 1e3
late_term = (np.sqrt(np.pi * tau) * surface_factor(tau) - 1) * tau
assert abs(late_term + 0.5) < 2e-3

# Rate law of the surface factor, from differences of the integrated kernel
for tau in (0.3, 2.0):
    step = 1e-3 * tau
    rate = (kernel_quadrature(0, tau + step)
            - kernel_quadrature(0, tau - step)) / (2 * step)
    assert abs(rate - surface_factor(tau) + 1 / np.sqrt(np.pi * tau)) < 1e-5

# Model parameters
depth_nm = 100.0
diffusivity_cm2_s = 0.01
heat_capacity_J_cm3K = 2.0
fluence_J_cm2 = 0.01
start_K = 600.0
pulse_ns = 0.1
layer_nm = 500.0
substrate_ratio = 20.0
absorption_slope = 1e-3
capacity_slope = 2e-4
conductivity_slope = 2e-4
melting_K = 1400.0

D = diffusivity_cm2_s * 1e14 / 1e9                       # nm^2/ns
heat_K_nm = fluence_J_cm2 / heat_capacity_J_cm3K * 1e7   # Q/(rho c)
initial_K = heat_K_nm / depth_nm
scale_ns = depth_nm**2 / D
kB_eV = constants.k / constants.e
half_ns = scale_ns * brentq(lambda v: surface_factor(v) - 0.5, 0.01, 5)
times = np.array([1.0, half_ns, 10.0, 50.0, 100.0])

# Finite-volume grid with one cell face at the layer boundary
fine = np.full(200, layer_nm / 200)
coarse = fine[0] * 1.05**np.arange(1, 124)
width = np.concatenate([fine, coarse])
edges = np.concatenate([[0.0], np.cumsum(width)])
in_substrate = np.arange(width.size) >= fine.size


def simulate(pulse=0.0, ratio=1.0, a_abs=0.0, a_cap=0.0, a_con=0.0):
    """Mean rise of the 2.5 nm surface cell after the deposit and at each time.

    At the end of a 0.1 ns pulse the surface itself is up to about 1 K hotter.
    """
    def rhs(t, rise, heating):
        conduct = D * np.where(in_substrate, ratio, 1.0) * (1 + a_con * rise)
        resist = width / (2 * conduct)
        flux = -np.diff(rise) / (resist[:-1] + resist[1:])
        gain = -np.diff(np.concatenate([[0.0], flux, [0.0]])) / width
        if heating:
            optical = np.cumsum(width * (1 + a_abs * rise) / depth_nm)
            light = np.exp(-np.concatenate([[0.0], optical]))
            gain = gain - heat_K_nm / pulse * np.diff(light) / width
        return gain / (1 + a_cap * rise)

    options = dict(method="LSODA", lband=1, uband=1, rtol=1e-7, atol=1e-6)
    if pulse > 0:
        run = solve_ivp(rhs, (0, pulse), np.zeros(width.size), args=(True,),
                        **options)
        assert run.success
        rise = run.y[:, -1]
    else:
        rise = -heat_K_nm * np.diff(np.exp(-edges / depth_nm)) / width
    run2 = solve_ivp(rhs, (pulse, times[-1]), rise, args=(False,),
                     t_eval=times, **options)
    assert run2.success
    last = run2.y[:, -1]
    stored = np.sum(width * (last + a_cap * last**2 / 2))
    assert abs(stored / heat_K_nm - 1) < 1e-3
    return np.concatenate([[rise[0]], run2.y[0]])


# Solver without images or error functions against the surface formula;
# the tolerance covers the 2.5 nm surface cell
formula_K = initial_K * surface_factor(times / scale_ns)
ideal = simulate()
solver_error = np.max(np.abs(ideal[1:] / formula_K - 1))
assert solver_error < 4e-3

# Square pulse: closed form against the solver
tau_p = pulse_ns / scale_ns
pulse_peak_K = initial_K * (surface_factor(tau_p) - 1
                            + 2 * np.sqrt(tau_p / np.pi)) / tau_p
pulsed = simulate(pulse=pulse_ns)
assert abs(pulsed[0] / pulse_peak_K - 1) < 5e-3

# Neglected effects
layered = simulate(ratio=substrate_ratio)
absorbing = simulate(pulse=pulse_ns, a_abs=absorption_slope)
thermal = simulate(pulse=pulse_ns, a_cap=capacity_slope,
                   a_con=conductivity_slope)
combined = simulate(pulse=pulse_ns, ratio=substrate_ratio,
                    a_abs=absorption_slope, a_cap=capacity_slope,
                    a_con=conductivity_slope)
assert layered[-1] < ideal[-1]
assert absorbing[0] > pulsed[0]
assert thermal[0] < pulsed[0]
assert start_K + max(initial_K, combined[0]) < melting_K

# Carriers diffuse a length L before releasing heat; the surface then gets
# the deposit averaged with weight exp(-y/L)/L under an insulated surface.
# This takes the carrier lifetime and diffusivity as constant and neglects
# the delay in releasing the heat, which lowers the peak further
carrier_D_cm2_s = 0.1
carrier_life_ps = 10.0
carrier_nm = np.sqrt(carrier_D_cm2_s * carrier_life_ps * 1e-12) * 1e7
carrier_factor = quad(lambda y: np.exp(-y * carrier_nm / depth_nm - y),
                      0, np.inf)[0]
assert abs(carrier_factor - 1 / (1 + carrier_nm / depth_nm)) < 1e-8

radiated = (constants.Stefan_Boltzmann * (start_K + initial_K)**4
            * times[-1] * 1e-9 / (fluence_J_cm2 * 1e4))
beam_radius_um = 50.0
spread_nm = np.sqrt(4 * D * times[-1])
growth_prefactor_nm_s = 3e15
growth_barrier_eV = 2.7


def growth_rate(t):
    temperature = start_K + initial_K * surface_factor(t / scale_ns)
    return (growth_prefactor_nm_s * 1e-9
            * np.exp(-growth_barrier_eV / (kB_eV * temperature)))


# t = v^2 removes the square-root cusp at the start
growth_nm = quad(lambda v: 2 * v * growth_rate(v * v), 0,
                 np.sqrt(times[-1]), epsabs=0, epsrel=1e-8, limit=200)[0]
assert growth_nm < 0.01

print(f"absorption depth: {depth_nm:.0f} nm")
print(f"diffusivity: {diffusivity_cm2_s:.2f} cm2/s")
print(f"heat capacity: {heat_capacity_J_cm3K:.1f} J/(cm3 K)")
print(f"absorbed fluence: {fluence_J_cm2:.3f} J/cm2")
print(f"starting temperature: {start_K:.0f} K")
print(f"initial surface rise: {initial_K:.1f} K"
      f" = {kB_eV * initial_K:.5f} eV")
print(f"time scale 1/(alpha^2 D): {scale_ns:.2f} ns")
print(f"time to half the initial rise: {half_ns:.3f} ns")
print("surface: time ns, alpha sqrt(Dt), factor, rise K, kB rise eV")
for t, rise in zip(times, formula_K):
    print(f"  {t:.3f}  {np.sqrt(t / scale_ns):.4f}"
          f"  {rise / initial_K:.5f}  {rise:.2f}  {kB_eV * rise:.5f}")
print("rise at 10 ns against depth:")
for z in (0.0, 100.0, 200.0, 400.0):
    value = initial_K * profile_factor(z / depth_nm, 10.0 / scale_ns)
    print(f"  {z:.0f} nm: {value:.2f} K")
late_K = heat_K_nm / np.sqrt(np.pi * D * times[-1])
print(f"late law at 100 ns: {late_K:.2f} K")
print(f"largest solver-formula difference: {100 * solver_error:.3f} %")
print(f"pulse length: {pulse_ns:.1f} ns")
print(f"rise at pulse end, formula: {pulse_peak_K:.2f} K")
print(f"rise at pulse end, solver: {pulsed[0]:.2f} K")
print(f"layer thickness: {layer_nm:.0f} nm")
print(f"substrate/layer conductivity ratio: {substrate_ratio:.0f}")
print(f"rise at 100 ns with substrate: {layered[-1]:.2f} K")
print(f"absorption slope: {absorption_slope:.1e} per K")
print(f"pulse-end rise, absorption varies: {absorbing[0]:.2f} K")
print(f"heat-capacity slope: {capacity_slope:.1e} per K")
print(f"conductivity slope: {conductivity_slope:.1e} per K")
print(f"pulse-end rise, these two vary: {thermal[0]:.2f} K")
print("pulse, substrate and all slopes together:")
print(f"  rise at pulse end: {combined[0]:.2f} K")
print(f"  rise at 10 ns: {combined[3]:.2f} K")
print(f"  rise at 100 ns: {combined[-1]:.2f} K")
print(f"carrier diffusivity: {carrier_D_cm2_s:.1f} cm2/s")
print(f"carrier lifetime: {carrier_life_ps:.0f} ps")
print(f"carrier diffusion length: {carrier_nm:.1f} nm")
print(f"initial rise lost if carriers hold all heat:"
      f" {100 * (1 - carrier_factor):.1f} %")
print(f"radiated share in 100 ns, upper bound: {radiated:.1e}")
print(f"heat spread sqrt(4Dt) at 100 ns: {spread_nm:.0f} nm")
print(f"beam radius: {beam_radius_um:.0f} um")
print(f"rough melting point of layer: {melting_K:.0f} K")
print(f"peak temperature, ideal model: {start_K + initial_K:.0f} K")
print(f"regrowth prefactor: {growth_prefactor_nm_s:.0e} nm/s")
print(f"regrowth barrier: {growth_barrier_eV:.1f} eV")
print(f"regrowth in 100 ns at surface heat: {growth_nm:.1e} nm")
print("checks complete")
```

It prints:

```
absorption depth: 100 nm
diffusivity: 0.01 cm2/s
heat capacity: 2.0 J/(cm3 K)
absorbed fluence: 0.010 J/cm2
starting temperature: 600 K
initial surface rise: 500.0 K = 0.04309 eV
time scale 1/(alpha^2 D): 10.00 ns
time to half the initial rise: 5.915 ns
surface: time ns, alpha sqrt(Dt), factor, rise K, kB rise eV
  1.000  0.3162  0.72358  361.79  0.03118
  5.915  0.7691  0.50000  250.00  0.02154
  10.000  1.0000  0.42758  213.79  0.01842
  50.000  2.2361  0.23233  116.16  0.01001
  100.000  3.1623  0.17058  85.29  0.00735
rise at 10 ns against depth:
  0 nm: 213.79 K
  100 nm: 182.49 K
  200 nm: 115.46 K
  400 nm: 23.76 K
late law at 100 ns: 89.21 K
largest solver-formula difference: 0.010 %
pulse length: 0.1 ns
rise at pulse end, formula: 464.74 K
rise at pulse end, solver: 464.35 K
layer thickness: 500 nm
substrate/layer conductivity ratio: 20
rise at 100 ns with substrate: 74.34 K
absorption slope: 1.0e-03 per K
pulse-end rise, absorption varies: 580.10 K
heat-capacity slope: 2.0e-04 per K
conductivity slope: 2.0e-04 per K
pulse-end rise, these two vary: 444.59 K
pulse, substrate and all slopes together:
  rise at pulse end: 545.95 K
  rise at 10 ns: 218.92 K
  rise at 100 ns: 74.71 K
carrier diffusivity: 0.1 cm2/s
carrier lifetime: 10 ps
carrier diffusion length: 10.0 nm
initial rise lost if carriers hold all heat: 9.1 %
radiated share in 100 ns, upper bound: 8.3e-05
heat spread sqrt(4Dt) at 100 ns: 632 nm
beam radius: 50 um
rough melting point of layer: 1400 K
peak temperature, ideal model: 1100 K
regrowth prefactor: 3e+15 nm/s
regrowth barrier: 2.7 eV
regrowth in 100 ns at surface heat: 1.4e-07 nm
checks complete
```
